# Why smooth confinement suppresses nanocrystal Auger recombination, and by how much: verification in Python

```python
# Result under test: the ground state of an infinite square well (width L) has
# a k^-4 momentum-density tail, that of a harmonic well (length l) a Gaussian
# tail. At equal ground energy E0 and Auger energy EA = eps*E0 their ratio is
#   R = pi^(3/2)/2 * eps^2 * exp(-1-eps)   (square-well oscillation averaged).
# The program also tests how far this carries over to Auger matrix elements
# with true final states, for a uniform field (U = x) and for a planar
# polarization field (dU/dx = psi0^2, common strength scaled out).
# Units: nm, eV; masses in free-electron masses.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf, gammaln

half_h2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/2m0, eV nm^2
L = 6.0
bulk_gap, m_el, m_hh, m_lh = 1.34, 0.08, 0.60, 0.10
barrier, temperature = 0.5, 300.0
q = np.pi / L
E0_el, E0_hh = half_h2 * q**2 / m_el, half_h2 * q**2 / m_hh
EA = bulk_gap + 3 * (E0_el + E0_hh)
l_energy = L / np.pi                                   # equal ground energy
l_size = L * np.sqrt(2 * (1 / 12 - 1 / (2 * np.pi**2)))  # equal rms width
l_kinetic = L / (np.sqrt(2) * np.pi)                   # equal kinetic energy


def box_density(k):
    return 4 * q**2 / (np.pi * L) * np.cos(k * L / 2)**2 / (q**2 - k**2)**2


def box_mean_density(k):
    return 2 * np.pi / (L**3 * (k**2 - q**2)**2)


def ho_density(k, l):
    return l / np.sqrt(np.pi) * np.exp(-(k * l)**2)


def density_by_quadrature(psi, k, edge):
    value = quad(lambda x: psi(x) * np.cos(k * x), -edge, edge,
                 limit=300, epsabs=1e-12)[0]
    return value**2 / (2 * np.pi)


def psi_box(x):
    return np.sqrt(2 / L) * np.cos(q * x)


def psi_ho(x, l=l_energy):
    return np.exp(-x**2 / (2 * l**2)) / (np.pi**0.25 * np.sqrt(l))


# --- momentum densities from the definition
for k in (0.3, 1.7, 2.9, 6.1):
    assert np.isclose(density_by_quadrature(psi_box, k, L / 2),
                      box_density(k), rtol=1e-6, atol=1e-14)
for k in (0.3, 1.0, 1.8):
    assert np.isclose(density_by_quadrature(psi_ho, k, 10 * l_energy),
                      ho_density(k, l_energy), rtol=1e-6)

# --- equal widths and equal kinetic energies, from the definition
var_box = quad(lambda x: x**2 * psi_box(x)**2, -L / 2, L / 2)[0]
var_ho = quad(lambda x: x**2 * psi_ho(x, l_size)**2, -15, 15)[0]
assert np.isclose(var_box, var_ho, rtol=1e-8)
slope2_ho = quad(lambda x: (x / l_kinetic**2 * psi_ho(x, l_kinetic))**2,
                 -15, 15)[0]
slope2_box = quad(lambda x: 2 / L * q**2 * np.sin(q * x)**2, -L / 2, L / 2)[0]
assert np.isclose(slope2_ho, slope2_box, rtol=1e-8)

# --- universal ratio, with the oscillation averaged over one full period
eps_test = 8.0
k_test = q * np.sqrt(1 + eps_test)
k_set = k_test + 2 * np.pi / L * np.arange(16) / 16
mean_weight = np.mean([density_by_quadrature(psi_box, k, L / 2)
                       * (k**2 - q**2)**2 for k in k_set])
ratio_direct = (density_by_quadrature(psi_ho, k_test, 10 * l_energy)
                * (k_test**2 - q**2)**2 / mean_weight)


def universal_ratio(eps):
    return np.pi**1.5 / 2 * eps**2 * np.exp(-1 - eps)


assert np.isclose(ratio_direct, universal_ratio(eps_test), rtol=1e-4)


# --- matrix elements between true eigenstates
def box_element(n):      # planar field, even n (n=1 is the ground state)
    return 64 * n / (np.pi**2 * (n**2 - 1)**2 * (n**2 - 9))


def ho_element(n):       # planar field, odd n (n=0 is the ground state)
    log_value = (gammaln(n) - gammaln((n + 1) / 2) - (n - 1) / 2 * np.log(2)
                 - 0.5 * (n * np.log(2) + gammaln(n + 1)))
    return np.exp(log_value) / np.sqrt(2 * np.pi)


nodes, weights = np.polynomial.legendre.leggauss(80)
t, wt = (nodes + 1) / 2, weights / 2
U_box = np.array([quad(lambda s: 2 * np.sin(np.pi * s)**2, 0.5, p)[0]
                  for p in t])
for n in (2, 4, 6, 10):
    product = 2 * np.sin(np.pi * t) * np.sin(n * np.pi * t)
    assert np.isclose(abs(np.sum(wt * product * U_box)),
                      abs(box_element(n)), rtol=1e-6)
    assert np.isclose(abs(np.sum(wt * product * t)),
                      8 * n / (np.pi**2 * (n**2 - 1)**2), rtol=1e-6)

y = np.linspace(-16, 16, 6401)
dy = y[1] - y[0]
ho_states = [np.pi**-0.25 * np.exp(-y**2 / 2)]
ho_states.append(np.sqrt(2) * y * ho_states[0])
for n in range(1, 42):
    ho_states.append(np.sqrt(2 / (n + 1)) * y * ho_states[n]
                     - np.sqrt(n / (n + 1)) * ho_states[n - 1])
ho_numeric = {n: abs(np.sum(ho_states[n] * 0.5 * erf(y) * ho_states[0]) * dy)
              for n in range(1, 42, 2)}
for n in (1, 5, 15, 41):
    assert np.isclose(ho_numeric[n], ho_element(n), rtol=1e-4)
for n in (3, 5, 11):
    assert abs(np.sum(ho_states[n] * y * ho_states[0]) * dy) < 1e-12


# --- smoothed rates: squared element per spacing of odd-parity levels
def box_rate(energy, E0):
    n = np.sqrt(1 + energy / E0)
    return box_element(n)**2 / (4 * n * E0)


def ho_rate(energy, quantum):
    return ho_element(energy / quantum)**2 / (2 * quantum)


# Explicit level sums differ from the smooth integral by the curvature of the
# steep decay inside one level spacing: about 1 % (box) and 10 % (harmonic).
levels = np.arange(40, 61, 2)
smooth_box = quad(lambda e: box_rate(e, 1.0), 39**2 - 1, 61**2 - 1,
                  epsabs=0, epsrel=1e-8, limit=200)[0]
assert np.isclose(np.sum(box_element(levels)**2), smooth_box, rtol=0.03)
smooth_ho = quad(lambda e: ho_rate(e, 1.0), 20, 42,
                 epsabs=0, epsrel=1e-8, limit=200)[0]
assert np.isclose(sum(ho_numeric[n]**2 for n in range(21, 42, 2)),
                  smooth_ho, rtol=0.15)


def planar_ratio(mass, l):
    E0 = half_h2 * q**2 / mass
    quantum = 2 * half_h2 / (mass * l**2)
    return ho_rate(EA, quantum) / box_rate(EA, E0)


# --- finite wells with graded interfaces and true continuum final states
step, reach = 0.005, 12.0
half_count = int(round(reach / step))
x = step * np.arange(-half_count, half_count + 1)
hop = half_h2 / (m_hh * step**2)


def finite_well(half_width, grade):
    up, down = np.tanh((x - half_width) / grade), np.tanh((x + half_width) / grade)
    V = barrier * (1 + 0.5 * (up - down))
    force = barrier / (2 * grade) * (down**2 - up**2)   # dV/dx
    E_ground, vec = eigh_tridiagonal(V + 2 * hop, -hop * np.ones(len(x) - 1),
                                     select='i', select_range=(0, 0))
    E_ground = E_ground[0]
    ground = vec[half_count:, 0] / np.sqrt(step)
    if ground[0] < 0:
        ground = -ground
    xr, Vr, force_r = x[half_count:], V[half_count:], force[half_count:]
    E_final = E_ground + EA
    coefficient = (2 + (Vr - E_final) / hop).tolist()
    f = [0.0, step]
    for i in range(1, len(xr) - 1):
        f.append(coefficient[i] * f[i] - f[i - 1])
    f = np.array(f)
    cos_th = 1 + (barrier - E_final) / (2 * hop)
    sin_th = np.sqrt(1 - cos_th**2)
    amplitude = np.sqrt(f[-1]**2 + f[-2]**2 - 2 * f[-1] * f[-2] * cos_th) / sin_th
    f = f / amplitude
    density = ground**2
    U = np.concatenate(([0.0], np.cumsum((density[1:] + density[:-1]) / 2))) * step
    uniform = 2 * step * np.sum(f * xr * ground)
    planar = 2 * step * np.sum(f * U * ground)
    from_force = (2 * half_h2 / m_hh * 2 * step
                  * np.sum(f * force_r * ground) / EA**2)
    return uniform, from_force, uniform**2 / sin_th, planar**2 / sin_th, E_ground


grades = (0.02, 0.3, 0.6, 1.0)
k_outside = np.sqrt(m_hh * (EA + E0_hh - barrier) / half_h2)
half_widths = L / 2 + np.pi / k_outside * (np.arange(8) / 8 - 0.5)
uniform_rate, planar_rate, mean_E = [], [], []
for grade in grades:
    rows = np.array([finite_well(a, grade) for a in half_widths])
    if grade > 0.1:   # the force is well resolved by the grid
        largest = np.max(np.abs(rows[:, 0]))
        assert np.max(np.abs(rows[:, 0] - rows[:, 1])) < 0.02 * largest
    uniform_rate.append(rows[:, 2].mean())
    planar_rate.append(rows[:, 3].mean())
    mean_E.append(rows[:, 4].mean())
uniform_rate = np.array(uniform_rate) / uniform_rate[0]
planar_rate = np.array(planar_rate) / planar_rate[0]
assert uniform_rate[3] < uniform_rate[2] < uniform_rate[0]
assert uniform_rate[3] < 0.1

# --- worked example
eps_hh, eps_el = EA / E0_hh, EA / E0_el
k_hh = np.sqrt(m_hh * (EA + E0_hh) / half_h2)
k_el = np.sqrt(m_el * (EA + E0_el) / half_h2)
k_lh = np.sqrt(m_lh * (EA + E0_hh) / half_h2)


def tail_ratio(k, l):
    return ho_density(k, l) / box_mean_density(k)


assert np.isclose(tail_ratio(k_hh, l_energy), universal_ratio(eps_hh), rtol=1e-8)
assert planar_ratio(m_hh, l_energy) < 0.05
assert planar_ratio(m_hh, l_size) < 0.05
quantum_hh = 2 * E0_hh
turning = l_energy * np.sqrt(2 * EA / quantum_hh + 1)
kT = const.k * temperature / const.e

print(f"well width L = {L:.1f} nm; bulk gap = {bulk_gap:.2f} eV")
print(f"masses (m0): electron {m_el:.2f}, heavy hole {m_hh:.2f}, light hole {m_lh:.2f}")
print(f"ground energy per axis, electron = {E0_el:.4f} eV")
print(f"ground energy per axis, heavy hole = {E0_hh:.5f} eV")
print(f"Auger energy EA = {EA:.3f} eV")
print(f"eps = EA/E0: heavy hole {eps_hh:.1f}, electron {eps_el:.2f}")
print(f"q = pi/L = {q:.4f} 1/nm")
print(f"final k: heavy hole {k_hh:.3f}, electron {k_el:.3f} 1/nm")
print(f"l at equal energy = {l_energy:.3f} nm")
print(f"l at equal rms width = {l_size:.3f} nm")
print(f"l at equal kinetic energy = {l_kinetic:.3f} nm")
print(f"rms width of square-well state = {np.sqrt(var_box):.3f} nm")
print(f"heavy-hole mean square-well tail density = {box_mean_density(k_hh):.3e} nm")
print(f"heavy-hole harmonic tail density, equal energy = {ho_density(k_hh, l_energy):.3e} nm")
for name, l in (("energy", l_energy), ("rms width", l_size),
                ("kinetic energy", l_kinetic)):
    print(f"tail ratio harmonic/square, equal {name}: "
          f"hole {tail_ratio(k_hh, l):.2e}, electron {tail_ratio(k_el, l):.2e}")
for name, l in (("energy", l_energy), ("rms width", l_size)):
    print(f"planar-field rate ratio harmonic/square, equal {name}: "
          f"hole {planar_ratio(m_hh, l):.2e}, electron {planar_ratio(m_el, l):.2e}")
print(f"check at eps = {eps_test:.0f}: ratio by quadrature {ratio_direct:.5f}, "
      f"formula {universal_ratio(eps_test):.5f}")
print(f"light-hole final k = {k_lh:.3f} 1/nm")
print(f"tail ratio at light-hole k, equal energy = {tail_ratio(k_lh, l_energy):.2e}")
print(f"harmonic turning point at final energy = {turning:.1f} nm from centre")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
print(f"heavy-hole first gap: square {3 * E0_hh:.4f}, harmonic {quantum_hh:.4f} eV")
print(f"Boltzmann factor of first excited level: square "
      f"{np.exp(-3 * E0_hh / kT):.3f}, harmonic {np.exp(-quantum_hh / kT):.3f}")
print(f"finite barrier = {barrier:.2f} eV; heavy-hole k outside = {k_outside:.3f} 1/nm")
print(f"half-widths averaged: {half_widths[0]:.3f} to {half_widths[-1]:.3f} nm")
for i, grade in enumerate(grades):
    print(f"interface w = {grade:.2f} nm: relative rate uniform field "
          f"{uniform_rate[i]:.2e}, planar field {planar_rate[i]:.2e}, "
          f"E0 {mean_E[i]:.4f} eV")
print("tests ok")
```

Printed output:

```
well width L = 6.0 nm; bulk gap = 1.34 eV
masses (m0): electron 0.08, heavy hole 0.60, light hole 0.10
ground energy per axis, electron = 0.1306 eV
ground energy per axis, heavy hole = 0.01741 eV
Auger energy EA = 1.784 eV
eps = EA/E0: heavy hole 102.5, electron 13.66
q = pi/L = 0.5236 1/nm
final k: heavy hole 5.326, electron 2.005 1/nm
l at equal energy = 1.910 nm
l at equal rms width = 1.534 nm
l at equal kinetic energy = 1.350 nm
rms width of square-well state = 1.085 nm
heavy-hole mean square-well tail density = 3.686e-05 nm
heavy-hole harmonic tail density, equal energy = 1.244e-45 nm
tail ratio harmonic/square, equal energy: hole 3.38e-41, electron 2.23e-04
tail ratio harmonic/square, equal rms width: hole 2.45e-25, electron 3.26e-02
tail ratio harmonic/square, equal kinetic energy: hole 7.02e-19, electron 2.41e-01
planar-field rate ratio harmonic/square, equal energy: hole 3.02e-10, electron 4.50e-01
planar-field rate ratio harmonic/square, equal rms width: hole 1.13e-04, electron 3.07e+00
check at eps = 8: ratio by quadrature 0.02199, formula 0.02199
light-hole final k = 2.174 1/nm
tail ratio at light-hole k, equal energy = 2.38e-05
harmonic turning point at final energy = 19.4 nm from centre
kT at 300 K = 0.0259 eV
heavy-hole first gap: square 0.0522, harmonic 0.0348 eV
Boltzmann factor of first excited level: square 0.133, harmonic 0.260
finite barrier = 0.50 eV; heavy-hole k outside = 4.527 1/nm
half-widths averaged: 2.653 to 3.260 nm
interface w = 0.02 nm: relative rate uniform field 1.00e+00, planar field 1.00e+00, E0 0.0144 eV
interface w = 0.30 nm: relative rate uniform field 1.68e-01, planar field 9.78e-01, E0 0.0159 eV
interface w = 0.60 nm: relative rate uniform field 4.84e-03, planar field 3.89e-01, E0 0.0201 eV
interface w = 1.00 nm: relative rate uniform field 4.60e-05, planar field 7.55e-02, E0 0.0312 eV
tests ok
```
